# How large is a Fröhlich polaron, and how does its size scale?

**Question.** A conduction electron in a polar oxide pulls the surrounding ions out of place and carries the distortion along. Take a band mass of 0.3 electron masses and a polar optical phonon of 50 meV, rough values for an n-type oxide such as In₂O₃. How far does the distortion reach, what sets that distance, and when does the estimate stop being useful?

## The length and its scaling

The lattice offers a quantum $\hbar\omega$. The electron pays kinetic energy $\hbar^2k^2/2m$ when it recoils from a phonon of wavevector $k$. The two energies are equal at $k=1/l$, with

$$l=\sqrt{\frac{\hbar}{2m\omega}}=\sqrt{\frac{\hbar^2/2m}{\hbar\omega}} .$$

For the stated values $\hbar^2/2m=0.1270$ eV nm², so

$$l=\sqrt{\frac{0.1270\ \text{eV nm}^2}{0.050\ \text{eV}}}=\sqrt{2.540}\ \text{nm}\approx1.6\ \text{nm}\;(16\ \text{Å}).$$

The length falls as $m^{-1/2}$ and as $\omega^{-1/2}$. At fixed mass it is 2.1 nm for a 30 meV phonon and 1.3 nm for 70 meV. At fixed phonon energy, a mass of 0.2 gives 2.0 nm. The convention $\sqrt{\hbar/m\omega}$ is larger by $\sqrt2$ and gives 2.3 nm.

Matching two energies does not yet show what has this size. For that the distortion itself is needed.

## The coupling

Assume an isotropic parabolic band, one phonon branch without dispersion, a continuous medium of volume $\Omega$ and zero temperature. The Hamiltonian is

$$H=\frac{p^2}{2m}+\sum_k\hbar\omega\,a_k^\dagger a_k+\sum_kV_k\left(a_ke^{i\mathbf k\cdot\mathbf r}+a_k^\dagger e^{-i\mathbf k\cdot\mathbf r}\right),$$

where phases are absorbed in $a_k$, so that $V_k=V_{-k}$ is real.

Electrostatics fixes $V_k$. Hold one electron still at the origin. Completing the square,

$$\hbar\omega a^\dagger a+V(a+a^\dagger)=\hbar\omega\left(a^\dagger+\frac V{\hbar\omega}\right)\left(a+\frac V{\hbar\omega}\right)-\frac{V^2}{\hbar\omega},$$

so $\langle a_k\rangle=-V_k/\hbar\omega$. A second electron at $\mathbf r$ then has the lattice energy $-\sum_k(2V_k^2/\hbar\omega)e^{i\mathbf k\cdot\mathbf r}$.

Two static electrons repel as $e^2/4\pi\epsilon_0\epsilon_s r$ when the ions respond, and as $e^2/4\pi\epsilon_0\epsilon_\infty r$ when they do not. The lattice part is the difference, $-C/r$, with

$$C=\frac{e^2}{4\pi\epsilon_0}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).$$

Since $1/r=\Omega^{-1}\sum_k(4\pi/k^2)e^{i\mathbf k\cdot\mathbf r}$, comparison gives

$$V_k^2=\frac{2\pi C\hbar\omega}{\Omega k^2},\qquad \alpha\equiv\frac{C}{2l\hbar\omega}.$$

With rough values $\epsilon_\infty=4$ and $\epsilon_s=9$, the bracket is 0.1389 and $C=0.200$ eV nm. Hence $\alpha=0.200/(2\times1.594\times0.050)=1.25$, an intermediate coupling.

## The distortion around a moving electron

Total momentum is conserved. The transformation $S=\exp(-i\mathbf r\cdot\sum\mathbf k\,a_k^\dagger a_k)$ uses this: $S^{-1}a_kS=a_ke^{-i\mathbf k\cdot\mathbf r}$ removes the phase factors, and $S^{-1}\mathbf pS=\mathbf p-\sum\hbar\mathbf k\,a_k^\dagger a_k$. The new $\mathbf p$ commutes with $H$ and is the total momentum. Set it to zero, write $b_k$ for the phonon operators in this frame, and measure energy in $\hbar\omega$, wavevector in $1/l$, and $v_k=V_k/\hbar\omega$:

$$H=\sum_kb_k^\dagger b_k+\left(\sum_k\mathbf k\,b_k^\dagger b_k\right)^2+\sum_kv_k(b_k+b_k^\dagger).$$

Try a coherent state, $b_k|f\rangle=f_k|f\rangle$ with real $f_k$. Its phonon numbers are independent and Poisson distributed, with mean and variance $f_k^2$. Therefore

$$E=\sum_k(1+k^2)f_k^2+2\sum_kv_kf_k+\left(\sum_k\mathbf kf_k^2\right)^2.$$

For $f_k=f_{-k}$ the last term and its derivative vanish. Setting the derivative of the rest to zero gives

$$f_k=-\frac{v_k}{1+k^2},\qquad E=\sum_k\frac{v_k^2-2v_k^2}{1+k^2}=-\sum_k\frac{v_k^2}{1+k^2}.$$

The factor $1+k^2$ is phonon energy plus recoil energy. Recoil suppresses waves with wavevector above about $1/l$, and so the distortion charge is spread over a region of that scale instead of sitting at a point.

Sums become integrals through $\sum_k\to\Omega\int k^2dk/2\pi^2$. The $k^2$ cancels that in $V_k^2$, and in reduced units

$$\sum_kv_k^2g(k)=\frac{C}{\pi l\hbar\omega}\int_0^\infty g\,dk=\frac{2\alpha}{\pi}\int_0^\infty g\,dk .$$

With $\int_0^\infty dk/(1+k^2)=\pi/2$, the energy is $-\alpha\hbar\omega=-63$ meV, an upper bound on the model's ground-state energy. With $\int_0^\infty dk/(1+k^2)^2=\pi/4$, the mean phonon number is $\alpha/2=0.63$.

## What is 1.6 nm long

Restore units. At a displacement $\mathbf r$ from the electron, the distortion gives a test electron the potential energy

$$W(r)=\sum_k2V_kf_ke^{i\mathbf k\cdot\mathbf r}=-C\int\frac{d^3k}{(2\pi)^3}\,\frac{4\pi}{k^2(1+k^2l^2)}\,e^{i\mathbf k\cdot\mathbf r}.$$

Split the fraction:

$$\frac1{k^2(1+k^2l^2)}=\frac1{k^2}-\frac1{k^2+l^{-2}} .$$

The transform of $e^{-\lambda r}/r$ is $(4\pi/k)\int_0^\infty e^{-\lambda r}\sin kr\,dr=4\pi/(k^2+\lambda^2)$. Using it with $\lambda=0$ and $\lambda=1/l$,

$$W(r)=-C\,\frac{1-e^{-r/l}}r .$$

Far away this is the static response $-C/r$. At the electron it is finite, $-C/l=-2\alpha\hbar\omega=-125$ meV. Half of this gain is spent on phonon and recoil energy, which leaves the $-63$ meV found above.

Poisson's equation gives the charge behind $W$. With $g=(1-e^{-r/l})/r$, the normalized density is

$$\rho(r)=-\frac{1}{4\pi r}\frac{d^2(rg)}{dr^2}=\frac{e^{-r/l}}{4\pi l^2r}.$$

The total charge is $1/\epsilon_\infty-1/\epsilon_s=0.139$ of an elementary charge, of sign opposite to the electron. This is the net charge: that of the displaced ions, counted with their Born effective charges (dipole per displacement at zero macroscopic field), divided by $\epsilon_\infty$ through the electronic polarization that their macroscopic field induces. **The length $l$ is the decay length of this cloud**, in the coherent-state description.

It is not a sharp radius. The charge in a shell is $4\pi r^2\rho\,dr=xe^{-x}dx$ with $x=r/l$. Since $\int_0^\infty x^ne^{-x}dx=n!$, the coherent-state cloud has a mean radius of $2l=3.2$ nm and an rms radius of $\sqrt6\,l=3.9$ nm. Integrating the shells out to $R$ gives the fraction $1-(1+R/l)e^{-R/l}$: 26% of the cloud lies within $l$ and 59% within $2l$.

The dielectric constants enter $C$ and set the strength of the cloud. In the coherent-state description they do not enter its decay length; corrections to that description depend on $\alpha$, and so can bring them in.

## The mass it adds

Let the total momentum be a small $\mathbf P$, in units of $\hbar/l$. The recoil term becomes $(\mathbf P-\sum\mathbf kf_k^2)^2+\sum k^2f_k^2$. Call $\mathbf q=\mathbf P-\sum\mathbf kf_k^2$ the momentum left on the electron. Stationarity now reads $2(1+k^2)f_k+2v_k-4\mathbf k\cdot\mathbf q\,f_k=0$, so $f_k=-v_k/(1+k^2-2\mathbf k\cdot\mathbf q)$. To first order in $\mathbf q$,

$$\sum_k\mathbf kf_k^2=\sum_k\frac{4\mathbf k(\mathbf k\cdot\mathbf q)v_k^2}{(1+k^2)^3}=\mathbf q\,\frac43\,\frac{2\alpha}\pi\int_0^\infty\frac{k^2dk}{(1+k^2)^3}=\frac\alpha6\,\mathbf q .$$

The angular average supplied $1/3$. With $k=\tan\theta$ the integral is $\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta=\pi/16$. Thus $P=q(1+\alpha/6)$. Because $E$ is stationary in $f_k$, the velocity is $\partial E/\partial\mathbf P=2\mathbf q$, against $2\mathbf P$ for a bare electron. In the coherent-state description the mass grows by the factor $1+\alpha/6=1.21$. The mass is more sensitive to the terms left out than the energy is: Feynman's path-integral approximation gives a factor of 1.26 at this coupling.

This matters for the input. If 0.3 was the dressed mass, the band mass solves $m[1+\alpha(m)/6]=0.3$ with $\alpha\propto\sqrt m$. The solution is 0.25, and $l$ rises to 1.7 nm; a mass factor larger than $1+\alpha/6$ would raise $l$ slightly further.

## Is the coherent state good enough at this coupling?

Write $b_k=f_k+c_k$ and let $H$ act on the state without $c$-phonons. Terms with one $c^\dagger$ add up to $(1+k^2)f_k+v_k=0$. What remains beyond the energy is a pair state, $\sum_{kk'}\mathbf k\cdot\mathbf k'f_kf_{k'}c_k^\dagger c_{k'}^\dagger|0\rangle$. Its squared norm is $2\sum(\mathbf k\cdot\mathbf k')^2f_k^2f_{k'}^2$, and to leading order each pair costs $2+(\mathbf k+\mathbf k')^2$. Second-order perturbation theory gives

$$E_{\rm pair}=-2\sum_{kk'}\frac{(\mathbf k\cdot\mathbf k')^2f_k^2f_{k'}^2}{2+(\mathbf k+\mathbf k')^2}.$$

This formula was tested on a one-dimensional model with four modes, $k=\pm0.7,\pm1.5$, and $v_k=0.03$. Direct diagonalization reproduced the pair energy within 3%.

For the polaron, numerical integration gives $E_{\rm pair}=-0.0159\,\alpha^2\hbar\omega=-1.3$ meV, or 2% of the self-energy. The energy is therefore well described at this order. The cloud changes too. Since $\langle b_k\rangle=\tfrac12\partial E/\partial v_k$ and $E_{\rm pair}$ is quartic in $v$, the amplitude shifts $\delta_k$ obey $\sum_kv_k\delta_k=2E_{\rm pair}/\hbar\omega$, while the coherent state has $\sum_kv_kf_k=-\alpha$. Averaged with weight $v_kf_k$, the amplitudes therefore grow by twice the relative energy correction, about 4%. The growth is not uniform. Differentiating $E_{\rm pair}$ gives $\delta_k/f_k=\frac{4}{1+k^2}\sum_{k'}\frac{(\mathbf k\cdot\mathbf k')^2f_{k'}^2}{2+(\mathbf k+\mathbf k')^2}$. It vanishes as $ck^2$ at small $k$, so the total charge is unchanged. Here $c=\frac43\frac{2\alpha}\pi\int_0^\infty\frac{k^2dk}{(1+k^2)^2(2+k^2)}=\frac{8\alpha}3\left(\frac34-\frac1{\sqrt2}\right)=0.114\,\alpha$. The transform of the normalized cloud then starts as $1-(1-c)k^2$, so $\langle r^2\rangle=6l^2(1-c)$. At $\alpha=1.25$ the rms radius falls by about 7%, from 3.9 to 3.6 nm. The size of the cloud is thus more sensitive than the energy.

## The opposite limit: a self-trapped electron

At strong coupling the electron may instead sit in a static well of its own making. Take $\psi\propto e^{-r^2/2\sigma^2}$. Its kinetic energy is $(\hbar^2/2m)\langle r^2\rangle/\sigma^4=\tfrac32\hbar\omega\,l^2/\sigma^2$, because $\langle r^2\rangle=3\sigma^2/2$.

The lattice relaxes to the static density and gains $\tfrac12C\langle1/r_{12}\rangle$; the half is the cost of the distortion. The separation $\mathbf r_{12}$ of two points drawn from $|\psi|^2$ is Gaussian with variance $\sigma^2$ per component, for which $\langle1/r_{12}\rangle=\sqrt{2/\pi}/\sigma$. With $C=2\alpha l\hbar\omega$ and $y=l/\sigma$,

$$\frac E{\hbar\omega}=\frac32y^2-\alpha\sqrt{\frac2\pi}\,y .$$

The minimum is at $y=\tfrac\alpha3\sqrt{2/\pi}$, where $E=-\alpha^2\hbar\omega/3\pi$. The size there is

$$\sigma=3\sqrt{\frac\pi2}\,\frac l\alpha=3\sqrt{\frac\pi2}\,\frac{\hbar^2}{mC},$$

because $l/\alpha=2l^2\hbar\omega/C=\hbar^2/mC$. The phonon frequency has dropped out and the dielectric constants have come in: the scaling differs from that of $l$.

For $\alpha=1.25$ this state gives $-0.17\,\hbar\omega$, about $-8$ meV, far above the $-63$ meV of the mobile state. The two trial energies cross at $\alpha=3\pi\approx9.4$. At the present coupling the mobile description is much the better of the two, and 1.6 nm should not be read as the radius of a trapped wavefunction.

## Where the estimate meets a real oxide

**Material parameters.** In₂O₃ is cubic, which supports an isotropic mass near the band edge. It has several polar modes, so 50 meV stands for an average. In the coherent-state description each mode adds a cloud with its own decay length, so the total is not a single exponential, and its far tail follows the softest polar mode. A band-edge mass nearer 0.2 is also plausible. Together with the dressed-mass question, these choices move $l$ over roughly 1.3 to 2.1 nm when varied one at a time.

**Discrete lattice.** The cubic cell has an edge of about $a=1.01$ nm and holds two primitive cells. A sphere containing one phonon branch has radius $K=(12\pi^2/a^3)^{1/3}=4.9$ nm⁻¹. The share of self-energy from beyond it is $1-(2/\pi)\arctan Kl=8\%$. The continuum is adequate here, but it worsens as $l$ shrinks with heavier mass or stiffer phonons.

**Temperature.** At 300 K, $k_BT=25.9$ meV and each mode already holds $1/(e^{\hbar\omega/k_BT}-1)=0.17$ phonons. In a nondegenerate gas, 28% of electrons have kinetic energy above $\hbar\omega$ and can emit a real phonon. The zero-temperature cloud then describes only part of the electron–lattice problem.

**Doping.** The Fermi wavevector reaches $1/l$ at the density

$$n=\frac1{3\pi^2l^3}=8.3\times10^{18}\ \text{cm}^{-3}.$$

Whether the other electrons can follow the moving ions, and so screen them, is judged here from the plasma energy. Shifting the electrons by $x$ creates a field $nex/\epsilon_0\epsilon_\infty$, hence $\omega_p^2=ne^2/\epsilon_0\epsilon_\infty m$. At $10^{18}$ cm⁻³ this gives 34 meV, already comparable with the phonon. At $10^{20}$ cm⁻³, a density typical of transparent conductors, a band that stays parabolic gives a plasma energy of 339 meV and a zero-temperature Fermi energy of 262 meV. The electrons then respond faster than the ions and screen their field, so a separate, unscreened cloud for each electron is no longer a sound picture.

**Disorder.** In an amorphous film, a tail state at depth $\Delta$ below the band edge decays outside its well over $\sqrt{\hbar^2/2m\Delta}=l\sqrt{\hbar\omega/\Delta}$. A rough depth of 20 meV gives 2.5 nm for the amplitude and half that for the density, which is of the same order as $l$. While it occupies such a state the electron is held by disorder, and a large $l$ is no evidence that it moves as a band carrier. A state this shallow holds electrons mainly at low temperature: 20 meV is three times $k_BT$ at 77 K but less than $k_BT$ at 300 K.

**Film and field.** For an electron midway between planes at $\pm d$, a shell of radius $r>d$ has the share $1-d/r$ of its area outside. Integration gives

$$\int_{d/l}^\infty\left(x-\frac dl\right)e^{-x}dx=e^{-d/l}.$$

In a 10 nm film, 4% of the bulk cloud would lie outside. This does not include changes in the phonons at the surfaces. A lateral field of 0.01 MV/cm supplies 1.6 meV over $l$, which is small on the scale of the cloud; a full phonon energy over $l$ needs 0.31 MV/cm. The carrier itself can be heated by weaker fields, because it gains energy over its whole free path: at 0.01 MV/cm, a single free flight along the field would have to be 50 nm long to supply one phonon energy.

**Donors.** Cooling removes thermal phonons, but it also lets donors recapture the electrons. With $\epsilon_s=9$ and mass 0.3, a hydrogen-like donor has a radius of about 1.6 nm and a binding energy of about 50 meV. This is only a rough guide, because the binding is as large as the phonon energy and the ions then do not respond statically. On this estimate, most electrons from $10^{17}$ cm⁻³ uncompensated donors are bound at 77 K.

The estimate of 1.6 nm is thus best used for an electron that is still mobile, in a lightly doped crystal cool enough to hold few thermal phonons. It is the coherent-state value; at $\alpha=1.25$ the next order makes the rms radius of the cloud about 7% smaller. The numerical output below lists the main inputs and most of the derived values.

## Values computed for the example and the checks

```
band mass: 0.30 electron masses
phonon energy: 50.0 meV
angular frequency: 7.5963e+13 rad/s
hbar^2/(2 m): 0.12700 eV nm^2
polaron length l: 1.5937 nm = 15.937 angstrom
length fitted to cloud decay: 1.5937 nm
wavevector 1/l: 0.6275 nm^-1
other convention sqrt(hbar/(m omega)): 2.254 nm
mean cloud radius 2l: 3.187 nm
rms cloud radius: 3.904 nm
cloud fraction inside l: 0.2642
cloud fraction inside 2l: 0.5940
eps_inf, eps_static (rough): 4.0, 9.0
1/eps_inf - 1/eps_static: 0.1389
C: 0.2000 eV nm
coupling alpha: 1.2549
self-energy: -62.74 meV
potential energy at electron: -125.49 meV
mean phonon number: 0.6274
cloud momentum share / alpha: 0.16668
mass ratio 1+alpha/6: 1.2091
pair-term coefficient of alpha^2: 0.0159
pair-term energy: -1.25 meV
l at 30 meV: 2.058 nm
l at 70 meV: 1.347 nm
l for mass 0.2 at 50 meV: 1.952 nm
band mass if 0.3 is dressed: 0.2518 electron masses
l if 0.3 is dressed: 1.740 nm
cubic cell edge (rough): 1.01 nm
one-branch cutoff wavevector: 4.862 nm^-1
self-energy share beyond cutoff: 0.0817
temperature: 300 K
thermal energy: 25.85 meV
phonon occupation: 0.1690
electrons able to emit a phonon: 0.2761
density with E_F = phonon: 8.343e+18 cm^-3
Fermi energy at 1e+18 cm^-3: 12.2 meV
plasma energy at 1e+18 cm^-3: 33.9 meV
Fermi energy at 1e+20 cm^-3: 261.9 meV
plasma energy at 1e+20 cm^-3: 339.0 meV
tail-state depth (rough): 20 meV
tail-state decay length: 2.520 nm
film thickness: 10 nm
bulk-cloud fraction outside film: 0.0434
lateral field: 0.01 MV/cm
energy gained over l: 1.594 meV
field giving one phonon energy over l: 0.314 MV/cm
```
